# The angle between (100) and (-201) in beta-gallium oxide: test program

```python
"""
Angle between the planes (100) and (-201) of monoclinic beta-Ga2O3.

Result under test:
    tan(phi) = a sin(beta) / (2 c + a cos(beta)),  if 2 c + a cos(beta) > 0
a, c  : cell edges in angstrom;  beta : angle between them
phi   : acute angle between the planes; the edge b is normal to a and c
The reference side builds each plane from its intercepts on the cell axes.
"""
import itertools
import numpy as np
from scipy.spatial.transform import Rotation


def cell_vectors(a, c, beta, b=3.0):
    """Cartesian cell edges; b is a placeholder length that must drop out."""
    return (np.array([a, 0.0, 0.0]), np.array([0.0, b, 0.0]),
            np.array([c * np.cos(beta), 0.0, c * np.sin(beta)]))


def plane_from_intercepts(h, k, l, cell):
    """Unit normal and distance from the origin, from axis intercepts."""
    indices = (h, k, l)
    points = [v / m for v, m in zip(cell, indices) if m != 0]
    in_plane = [v for v, m in zip(cell, indices) if m == 0]
    in_plane += [p - points[0] for p in points[1:]]
    normal = np.cross(in_plane[0], in_plane[1])
    normal = normal / np.linalg.norm(normal)
    distance = normal @ points[0]
    return normal * np.sign(distance), abs(distance)


def acute_angle(u, v):
    return np.arctan2(np.linalg.norm(np.cross(u, v)), abs(u @ v))


def angle_from_planes(a, c, beta, b=3.0, second=(-2, 0, 1)):
    cell = cell_vectors(a, c, beta, b)
    n1, _ = plane_from_intercepts(1, 0, 0, cell)
    n2, _ = plane_from_intercepts(*second, cell)
    return acute_angle(n1, n2)


def angle_formula(a, c, beta):
    return np.arctan(a * np.sin(beta) / (2 * c + a * np.cos(beta)))


deg = np.degrees
a, c, beta = 12.23, 5.80, np.radians(103.8)
sin_b, cos_b = np.sin(beta), np.cos(beta)

# Main formula against the intercept construction, for several cells
for a_t, c_t, beta_t, b_t in [(a, c, beta, 3.0), (a, c, beta, 7.0),
                              (5.0, 9.0, np.radians(95.0), 4.0),
                              (8.0, 6.0, np.radians(120.0), 2.0)]:
    assert 2 * c_t + a_t * np.cos(beta_t) > 0
    assert abs(angle_from_planes(a_t, c_t, beta_t, b_t)
               - angle_formula(a_t, c_t, beta_t)) < 1e-12
phi = angle_formula(a, c, beta)
assert abs(deg(phi) - 53.8) < 0.05

# Cosine form, normals and spacings from reciprocal-lattice formulas
cell = cell_vectors(a, c, beta)
n100, d100 = plane_from_intercepts(1, 0, 0, cell)
n201, d201 = plane_from_intercepts(-2, 0, 1, cell)
D = a**2 + 4 * c**2 + 4 * a * c * cos_b
assert abs((2 * c + a * cos_b) / np.sqrt(D) - abs(n100 @ n201)) < 1e-12
a_star, c_star = 1 / (a * sin_b), 1 / (c * sin_b)
a_dot_c_star = -cos_b / (a * c * sin_b**2)
G = np.sqrt(4 * a_star**2 + c_star**2 - 4 * a_dot_c_star)
a_dot_G = -2 * a_star**2 + a_dot_c_star
assert abs(1 / a_star - d100) < 1e-10 and abs(1 / G - d201) < 1e-10
normal_angle = np.arccos(a_dot_G / (a_star * G))
assert abs(normal_angle - np.arccos(n100 @ n201)) < 1e-10
assert abs(normal_angle + phi - np.pi) < 1e-10

# The row a + 2c and the edge b lie in (-201); the planes meet along b
row = cell[0] + 2 * cell[2]
assert abs(row @ n201) < 1e-12 and abs(cell[1] @ n201) < 1e-12
assert np.linalg.norm(np.cross(np.cross(n100, n201), cell[1])) < 1e-12

# Common errors
wrong_sign = angle_from_planes(a, c, beta, second=(2, 0, 1))
wrong_beta = angle_from_planes(a, c, np.pi / 2)
wrong_direction = acute_angle(cell[0], -2 * cell[0] + cell[2])

# Sensitivities against central differences of the intercept construction
slope_ratio = 2 * a * c * sin_b / D
slope_beta = (a**2 + 2 * a * c * cos_b) / D
s = 1e-5
num_ratio = (angle_from_planes(a * np.exp(s), c, beta)
             - angle_from_planes(a * np.exp(-s), c, beta)) / (2 * s)
num_beta = (angle_from_planes(a, c, beta + s)
            - angle_from_planes(a, c, beta - s)) / (2 * s)
assert abs(num_ratio - slope_ratio) < 1e-7
assert abs(num_beta - slope_beta) < 1e-7

# Rounding of the cell data: all corners of the interval
signs = (-1, 1)
corners = [angle_from_planes(a + 0.005 * i, c + 0.005 * j,
                             beta + np.radians(0.05) * k)
           for i, j, k in itertools.product(signs, repeat=3)]

# Heating: assumed allowances for expansion difference and change of beta
heating, expansion_difference, beta_change = 800.0, 3e-6, 0.05
ratio_change = heating * expansion_difference
hot = [angle_from_planes(a * (1 + i * ratio_change), c,
                         beta + np.radians(beta_change) * k)
       for i, k in itertools.product(signs, repeat=2)]
hot_shift = max(abs(x - phi) for x in hot)

# Cleavage crack through the wafer: solve the plane equations directly
t = 0.65
b_unit = cell[1] / np.linalg.norm(cell[1])
exit_point = np.linalg.solve(np.array([n100, n201, b_unit]),
                             np.array([0.0, t, 0.0]))
offset, slant = t / np.tan(phi), t / np.sin(phi)
assert abs(np.linalg.norm(exit_point - t * n201) - offset) < 1e-12
assert abs(np.linalg.norm(exit_point) - slant) < 1e-12

# Miscut of the wafer surface, by explicit rotation of its normal
miscut = np.radians(0.5)
row_unit = row / np.linalg.norm(row)
about_b = sorted(acute_angle(n100, Rotation.from_rotvec(
    i * miscut * b_unit).apply(n201)) for i in signs)
about_row = acute_angle(n100, Rotation.from_rotvec(
    miscut * row_unit).apply(n201))
assert np.allclose(about_b, [phi - miscut, phi + miscut], atol=1e-12)
assert abs(np.cos(about_row) - np.cos(miscut) * np.cos(phi)) < 1e-12
offsets_miscut = [t / np.tan(x) for x in about_b]

print(f"a = {a:.2f} angstrom, c = {c:.2f} angstrom")
print(f"beta = {deg(beta):.1f} degrees")
print(f"sin(beta) = {sin_b:.5f}, cos(beta) = {cos_b:.5f}")
print(f"a sin(beta) = {a * sin_b:.4f} angstrom")
print(f"a cos(beta) = {a * cos_b:.4f} angstrom")
print(f"2c + a cos(beta) = {2 * c + a * cos_b:.4f} angstrom")
print(f"tan(phi) = {np.tan(phi):.4f}, cos(phi) = {np.cos(phi):.4f}")
print(f"acute angle phi = {deg(phi):.2f} degrees")
print(f"D = {D:.3f} angstrom^2, sqrt(D) = {np.sqrt(D):.4f} angstrom")
print(f"|a*| = {a_star:.5f} 1/angstrom, |c*| = {c_star:.5f} 1/angstrom")
print(f"a*.c* = {a_dot_c_star:.6f} 1/angstrom^2")
print(f"a*.G(-201) = {a_dot_G:.6f} 1/angstrom^2")
print(f"|G(-201)| = {G:.5f} 1/angstrom")
print(f"angle between normals = {deg(normal_angle):.2f} degrees")
print(f"spacing d(100) = {d100:.3f} angstrom")
print(f"spacing d(-201) = {d201:.3f} angstrom")
print(f"error: (201) for (-201) gives {deg(wrong_sign):.2f} degrees")
print(f"error: beta = 90 degrees gives {deg(wrong_beta):.2f} degrees")
print(f"error: directions as normals: {deg(wrong_direction):.2f} degrees")
print(f"d phi/d ln(a/c) = {slope_ratio:.4f} rad")
print(f"d phi/d beta = {slope_beta:.4f} (degree per degree)")
print("rounding: a, c by 0.005 angstrom, beta by 0.05 degree")
print(f"  lowest phi = {deg(min(corners)):.2f} degrees")
print(f"  highest phi = {deg(max(corners)):.2f} degrees")
print(f"assumed heating = {heating:.0f} K")
print(f"assumed expansion difference = {expansion_difference:.1e} 1/K")
print(f"change of a/c = {100 * ratio_change:.2f} percent")
print(f"assumed change of beta = {beta_change:.2f} degree")
print(f"largest shift of phi on heating = {deg(hot_shift):.2f} degree")
print(f"wafer thickness t = {t:.2f} mm")
print(f"sideways displacement t cot(phi) = {offset:.3f} mm")
print(f"slanted crack length t/sin(phi) = {slant:.3f} mm")
print(f"miscut = {deg(miscut):.1f} degree")
print(f"  tilt about b: angle {deg(about_b[0]):.2f} to "
      f"{deg(about_b[1]):.2f} degrees")
print(f"  displacement then {offsets_miscut[1]:.3f} to "
      f"{offsets_miscut[0]:.3f} mm")
print(f"  tilt about a+2c: angle grows by {deg(about_row - phi):.4f} degree")
print("tests ok")
```

It prints:

```
a = 12.23 angstrom, c = 5.80 angstrom
beta = 103.8 degrees
sin(beta) = 0.97113, cos(beta) = -0.23853
a sin(beta) = 11.8770 angstrom
a cos(beta) = -2.9173 angstrom
2c + a cos(beta) = 8.6827 angstrom
tan(phi) = 1.3679, cos(phi) = 0.5902
acute angle phi = 53.83 degrees
D = 216.452 angstrom^2, sqrt(D) = 14.7123 angstrom
|a*| = 0.08420 1/angstrom, |c*| = 0.17754 1/angstrom
a*.c* = 0.003566 1/angstrom^2
a*.G(-201) = -0.010612 1/angstrom^2
|G(-201)| = 0.21357 1/angstrom
angle between normals = 126.17 degrees
spacing d(100) = 11.877 angstrom
spacing d(-201) = 4.682 angstrom
error: (201) for (-201) gives 39.29 degrees
error: beta = 90 degrees gives 46.51 degrees
error: directions as normals: 12.30 degrees
d phi/d ln(a/c) = 0.6365 rad
d phi/d beta = 0.5347 (degree per degree)
rounding: a, c by 0.005 angstrom, beta by 0.05 degree
  lowest phi = 53.76 degrees
  highest phi = 53.90 degrees
assumed heating = 800 K
assumed expansion difference = 3.0e-06 1/K
change of a/c = 0.24 percent
assumed change of beta = 0.05 degree
largest shift of phi on heating = 0.11 degree
wafer thickness t = 0.65 mm
sideways displacement t cot(phi) = 0.475 mm
slanted crack length t/sin(phi) = 0.805 mm
miscut = 0.5 degree
  tilt about b: angle 53.33 to 54.33 degrees
  displacement then 0.467 to 0.484 mm
  tilt about a+2c: angle grows by 0.0016 degree
tests ok
```
